**Dispersion energy of two guests in a dielectric: local-field models**

The program tests the result that the integrand for two guests in small empty cavities is scaled by $\epsilon^{-2}F^4$, with $F=3\epsilon/(2\epsilon+1)$, while $\xi r/c$ becomes $\sqrt\epsilon\,\xi r/c$. Here $\epsilon$ is the host permittivity at imaginary frequency $i\xi$, $r$ the separation and $c$ the speed of light. It asserts the energy formula against diagonalization of a random oscillator host, the medium's dipole field against Maxwell's equations, and $F$ against a numerical solution of the cavity boundary conditions. A sum over the normal modes of two guests in cavities agrees with the nonretarded real-cavity integral to better than $10^{-4}$ for weak guests, and also with the integral that includes the reaction field. An Ewald calculation for a cubic dipole lattice gives a field ratio of 0.9195 at 12 spacings, against 0.8929 for the virtual cavity and 0.6627 for the real one; the 3% difference from the former is just within the tolerance allowed for finite distance. In the model example $C_6$ falls from 30 in vacuum to 11.6 $E_{\rm h}a_0^6$ in the real-cavity model. The ratio of the energy to its vacuum value falls from 0.384 at 50 $a_0$ to 0.175 at 50000 $a_0$.

## Program and output

```python
# Result under test (atomic units, 4 pi eps0 = 1): two guests in empty cavities
# inside a dielectric eps(i xi) have the dispersion energy
#   U = -(1/(pi r^6)) Int dxi alpha_A alpha_B eps^-2 F^4 exp(-2x) P(x),
#   F = 3 eps/(2 eps+1), x = sqrt(eps) xi r/c, P = 3+6x+5x^2+2x^3+x^4.
# r: separation, R: cavity radius, alpha: polarizability, xi: imaginary frequency.
# Other models: no correction (F=1), virtual cavity (F -> (eps+2)/3), and
# Onsager (alpha -> alpha/(1 - f alpha), f = 2(eps-1)/((2 eps+1) R^3)).
import itertools
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

c = 1 / const.fine_structure
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
alpha0, w0, eps0, wT, R = 10.0, 0.4, 3.0, 0.5, 5.0


def eps(xi):
    return 1 + (eps0 - 1) * wT**2 / (wT**2 + xi**2)


def alpha(xi, static=alpha0, w=w0):
    return static * w**2 / (w**2 + xi**2)


def F_real(e):
    return 3 * e / (2 * e + 1)


def F_virtual(e):
    return (e + 2) / 3


def scale_real(e):
    return F_real(e)**4 / e**2


def scale_virtual(e):
    return F_virtual(e)**4 / e**2


def scale_none(e):
    return 1 / e**2


def P(x):
    return 3 + 6*x + 5*x**2 + 2*x**3 + x**4


def integrate(f, s=0.5):
    """Integral over 0..infinity with the map xi = s u/(1-u)."""
    return quad(lambda u: f(s*u/(1-u)) * s/(1-u)**2, 0, 1,
                epsabs=0, epsrel=1e-9, limit=300)[0]


# --- 1. Energy formula against diagonalization of a random oscillator host
rng = np.random.default_rng(4)
nh = 30
Q = np.linalg.qr(rng.normal(size=(nh, nh)))[0]
K_host = Q @ np.diag(np.linspace(1, 4, nh)) @ Q.T
gA = rng.normal(size=nh)
gB = gA + 0.5 * rng.normal(size=nh)
gA *= 0.03 / np.linalg.norm(gA)
gB *= 0.03 / np.linalg.norm(gB)


def zero_point(onA, onB):
    M = np.zeros((nh + 2, nh + 2))
    M[0, 0], M[1, 1] = 1.0, 1.69
    M[2:, 2:] = K_host
    M[0, 2:] = M[2:, 0] = -onA * gA
    M[1, 2:] = M[2:, 1] = -onB * gB
    return 0.5 * np.sum(np.sqrt(np.linalg.eigvalsh(M)))


def pair_integrand(xi):
    W = gA @ np.linalg.solve(K_host + xi**2 * np.eye(nh), gB)
    return W**2 / (1 + xi**2) / (1.69 + xi**2)


U_diag = (zero_point(1, 1) - zero_point(1, 0)
          - zero_point(0, 1) + zero_point(0, 0))
U_formula = -integrate(pair_integrand, 1.0) / (2 * np.pi)
host_ratio = U_diag / U_formula
assert abs(host_ratio - 1) < 0.01  # next order in the weak coupling

# --- 2. Dipole field in the medium: Maxwell equation and trace
X = sp.symbols("x y z", real=True)
rad = sp.sqrt(sum(q**2 for q in X))
kk, ee = sp.Rational(7, 10), sp.Integer(3)
g = sp.exp(-kk * rad) / rad
T_sym = sp.Matrix(3, 3, lambda i, j: (sp.diff(g, X[i], X[j])
                                      - (kk**2 * g if i == j else 0)) / ee)
point = dict(zip(X, (0.6, 0.8, 1.1)))
E = T_sym[:, 2]


def curl(v):
    return sp.Matrix([sp.diff(v[2], X[1]) - sp.diff(v[1], X[2]),
                      sp.diff(v[0], X[2]) - sp.diff(v[2], X[0]),
                      sp.diff(v[1], X[0]) - sp.diff(v[0], X[1])])


residual = (curl(curl(E)) + kk**2 * E).subs(point).evalf()
assert max(abs(float(v)) for v in residual) < 1e-9
T_num = np.array(T_sym.subs(point).evalf().tolist(), dtype=float)
r_num = np.sqrt(0.6**2 + 0.8**2 + 1.1**2)
x_num = 0.7 * r_num
trace_formula = 2 * np.exp(-2*x_num) * P(x_num) / (9 * r_num**6)
assert abs(np.trace(T_num @ T_num) / trace_formula - 1) < 1e-10


# --- 3. Cavity factors from the l=1 electric-wave boundary equations (R=1)
def outgoing(k):
    return (1 + k) * np.exp(-k), -(1 + k + k*k) * np.exp(-k)


def regular(k):
    s, ch = np.sinh(k), np.cosh(k)
    return 3*(k*ch - s)/k**3, 3*(s/k - ch/k**2 + s/k**3)


def cavity(e, k):
    o1, do1 = outgoing(k)
    on, don = outgoing(np.sqrt(e) * k)
    s1, ds1 = regular(k)
    sn, dsn = regular(np.sqrt(e) * k)
    A, b = np.linalg.solve([[on, -s1], [don/e, -ds1]], [o1, do1])
    E_in, _ = np.linalg.solve([[s1, -on], [ds1, -don/e]], [e*sn, dsn])
    return A, E_in, 2*b


def size_coefficient(e):
    return (e - 1) * (10*e + 1) / (10 * (2*e + 1))


for e in (1.5, 3.0, 8.0):
    emit, receive, reaction = cavity(e, 0.004)
    assert abs(emit / F_real(e) - 1) < 1e-3
    assert abs(emit / receive - 1) < 1e-6
    assert abs(reaction / (2*(e-1)/(2*e+1)) - 1) < 1e-3
    measured = (emit / F_real(e) - 1) / 0.004**2
    assert abs(measured / size_coefficient(e) - 1) < 0.03
emit3, receive3, reaction3 = cavity(eps0, 0.004)


# --- 4. Normal-mode sum for two guests in cavities (no retardation)
mp.mp.dps = 40
T2 = mp.mpf(wT)**2
L2 = mp.mpf(eps0) * T2


def sphere_polys(a, w):
    """Numerator, denominator of the sphere response in y = omega^2."""
    if a == 0:
        return [T2 - L2], [mp.mpf(-3), T2 + 2*L2]
    w2, a = mp.mpf(w)**2, mp.mpf(a)
    p, q = w2*(1 + 2*a), w2*(1 - a)
    num = [L2 + q - p - T2, p*T2 - L2*q]
    den = [mp.mpf(3), -(p + T2) - 2*(L2 + q), p*T2 + 2*L2*q]
    return num, den


def multiply(p, q):
    out = [mp.mpf(0)] * (len(p) + len(q) - 1)
    for i, pi_ in enumerate(p):
        for j, qj in enumerate(q):
            out[i + j] += pi_ * qj
    return out


def mode_energy(A, B, ratio):
    nA, dA = sphere_polys(*A)
    nB, dB = sphere_polys(*B)
    den, num = multiply(dA, dB), multiply(nA, nB)
    num = [mp.mpf(0)] * (len(den) - len(num)) + num
    total = mp.mpf(0)
    for strength, count in ((2, 1), (1, 2)):
        tau = strength / mp.mpf(ratio)**3
        poly = [d - tau**2 * m for d, m in zip(den, num)]
        roots = mp.polyroots(poly, maxsteps=2000, extraprec=300)
        total += count * sum(mp.re(mp.sqrt(y)) for y in roots) / 2
    return total


def guest_part(a, ratio):
    A, B, hole = (a, 0.4), (a, 0.6), (0, 1)
    return float(mode_energy(A, B, ratio) - mode_energy(A, hole, ratio)
                 - mode_energy(hole, B, ratio) + mode_energy(hole, hole, ratio))


def guest_integral(a, ratio, factor, react):
    def f(xi):
        e = eps(xi)
        fr = react * 2*(e - 1)/(2*e + 1)
        aA, aB = alpha(xi, a, 0.4), alpha(xi, a, 0.6)
        return factor(e) * aA*aB / (1 - fr*aA) / (1 - fr*aB)
    return -3 / np.pi / ratio**6 * integrate(f)


a_ex = alpha0 / R**3
modes_weak = guest_part(1e-4, 20)
ratio_weak = modes_weak / guest_integral(1e-4, 20, scale_real, 0)
ratio_wrong = modes_weak / guest_integral(1e-4, 20, scale_virtual, 0)
ratio_onsager = guest_part(a_ex, 20) / guest_integral(a_ex, 20, scale_real, 1)
assert abs(ratio_weak - 1) < 1e-3      # remaining order alpha/R^3 = 1e-4
assert abs(ratio_wrong - 1) > 0.1      # the test can tell the models apart
assert abs(ratio_onsager - 1) < 1e-5


# --- 5. Virtual cavity from a simple cubic lattice of point dipoles
def lattice_transfer(s, cells, m):
    """Host-dressed over bare dipole field at m lattice constants."""
    k1 = 2*np.pi*np.fft.fftfreq(cells)
    K = np.stack(np.meshgrid(k1, k1, k1, indexing="ij"), -1).reshape(-1, 3)
    eta = 2.0
    T = np.zeros((len(K), 3, 3))
    for G in itertools.product(range(-3, 4), repeat=3):
        q = K + 2*np.pi*np.array(G)
        q2 = np.sum(q*q, axis=1)
        q2[q2 == 0] = np.inf
        weight = -4*np.pi*np.exp(-q2/(4*eta**2))/q2
        T += (weight[:, None]*q)[:, :, None] * q[:, None, :]
    for site in itertools.product(range(-2, 3), repeat=3):
        d = np.linalg.norm(site)
        if d == 0:
            continue
        u = np.array(site) / d
        gauss = 2*eta/np.sqrt(np.pi)*np.exp(-(eta*d)**2)
        f1 = -(erfc(eta*d)/d**2 + gauss/d)
        f2 = 2*erfc(eta*d)/d**3 + gauss*(2/d**2 + 2*eta**2)
        tensor = f2*np.outer(u, u) + f1/d*(np.eye(3) - np.outer(u, u))
        T += np.cos(K @ np.array(site))[:, None, None] * tensor
    T += 4*eta**3/(3*np.sqrt(np.pi))*np.eye(3)
    T[0] = 0  # an isotropic k=0 part drops out of the xx-yy difference
    assert np.max(np.abs(np.trace(T, axis1=1, axis2=2))) < 1e-8
    W = np.linalg.solve(np.eye(3) - 3*s/(4*np.pi)*T, T)
    phase = np.cos(K[:, 0]*m)
    return (phase @ (W[:, 0, 0] - W[:, 1, 1])
            / (phase @ (T[:, 0, 0] - T[:, 1, 1])))


s_lat = 0.3
e_lat = (1 + 2*s_lat)/(1 - s_lat)
lat = lattice_transfer(s_lat, 32, 12)
lat_virtual = F_virtual(e_lat)**2/e_lat
lat_real = F_real(e_lat)**2/e_lat
assert abs(lat/lat_virtual - 1) < 0.03  # finite distance, order 1/m^2
assert abs(lat/lat_real - 1) > 0.1

# --- 6. Comparison of the scale factors as functions of eps
z = sp.symbols("z", positive=True)
gap = sp.series(scale_virtual(1 + z) - scale_real(1 + z), z, 0, 3).removeO()
gap = sp.expand(gap)
assert gap.coeff(z, 0) == 0 and gap.coeff(z, 1) == 0
second_order = gap.coeff(z, 2)
assert second_order == sp.Rational(8, 9)
eps_min = minimize_scalar(scale_virtual, bounds=(1.2, 3.5), method="bounded").x
eps_one = brentq(lambda e: scale_virtual(e) - 1, 3, 6)
assert abs(eps_min - 2) < 1e-4 and abs(eps_one - 4) < 1e-8
assert np.all(np.diff(scale_real(np.linspace(1, 50, 2000))) < 0)


# --- 7. Worked example
def C6(scale):
    return 3/np.pi*integrate(lambda xi: alpha(xi)**2*scale(eps(xi)))


def guest_response(xi):
    e = eps(xi)
    f = 2*(e - 1)/((2*e + 1)*R**3)
    return F_real(e)**2*alpha(xi)/(1 - f*alpha(xi))/e


def hole_response(xi):
    return R**3*(1 - eps(xi))/(1 + 2*eps(xi))


def filled_sphere(xi):
    a, e = alpha(xi)/R**3, eps(xi)
    inner = (1 + 2*a)/(1 - a)
    return R**3*(inner - e)/(inner + 2*e)


c6_vac = C6(lambda e: 1.0)
assert abs(c6_vac/(0.75*alpha0**2*w0) - 1) < 1e-8
c6_none, c6_real, c6_virtual = C6(scale_none), C6(scale_real), C6(scale_virtual)
c6_ons = 3/np.pi*integrate(lambda xi: guest_response(xi)**2)
c6_cross = 6/np.pi*integrate(lambda xi: guest_response(xi)*hole_response(xi))
c6_hole = 3/np.pi*integrate(lambda xi: hole_response(xi)**2)
c6_total = 3/np.pi*integrate(lambda xi: filled_sphere(xi)**2)
assert abs((c6_ons + c6_cross + c6_hole)/c6_total - 1) < 1e-7


def energy(r, scale, medium_index=True):
    def f(xi):
        e = eps(xi)
        x = (np.sqrt(e) if medium_index else 1.0)*xi*r/c
        return alpha(xi)**2*scale(e)*np.exp(-2*x)*P(x)
    return -integrate(f, 1/(1/w0 + r/c))/(np.pi*r**6)


def vacuum_energy(r):
    return energy(r, lambda e: 1.0, False)


assert abs(-energy(0.01, scale_real)*0.01**6/c6_real - 1) < 1e-5
c7_vac = 23*c*alpha0**2/(4*np.pi)
c7_real = c7_vac*F_real(eps0)**4/eps0**2.5
far = 1e6
assert abs(-vacuum_energy(far)*far**7/c7_vac - 1) < 1e-4
assert abs(-energy(far, scale_real)*far**7/c7_real - 1) < 1e-4

print(f"guest: alpha(0) = {alpha0} a0^3, frequency = {w0} Eh/hbar")
print(f"host: eps(0) = {eps0}, transverse resonance = {wT} Eh/hbar")
print(f"cavity radius R = {R} a0; alpha(0)/R^3 = {a_ex:.4f}")
print(f"speed of light c = {c:.4f} a.u.")
print("Scale of integrand: eps, none, real cavity, virtual cavity (no unit)")
for e in (1.5, 2.0, 3.0, 4.0, 10.0):
    print(f"  {e:5.1f} {scale_none(e):.4f} {scale_real(e):.4f} "
          f"{scale_virtual(e):.4f}")
print(f"virtual scale: minimum at eps = {eps_min:.3f}, "
      f"back to 1 at eps = {eps_one:.3f}")
print(f"virtual minus real, coefficient of (eps-1)^2 = {second_order}")
print("Host and integrand: xi (Eh/hbar), eps(i xi), F real, F virtual, scale")
for xi in (0.0, 0.4, 1.0):
    e = eps(xi)
    print(f"  {xi:.1f} {e:.4f} {F_real(e):.4f} {F_virtual(e):.4f} "
          f"{scale_real(e):.4f}")
print("C6 in Eh a0^6 and ratio to vacuum:")
for name, value in (("vacuum", c6_vac), ("no correction", c6_none),
                    ("real cavity", c6_real), ("real + reaction", c6_ons),
                    ("virtual cavity", c6_virtual)):
    print(f"  {name:16s} {value:9.4f}  {value/c6_vac:.4f}")
print(f"C6 guest-hole (both) = {c6_cross:.3f} Eh a0^6")
print(f"C6 hole-hole = {c6_hole:.3f} Eh a0^6")
print(f"C6 total of filled cavities = {c6_total:.3f} Eh a0^6")
print("r (a0), -U r^6 vacuum, real (Eh a0^6), U/Uvac: real, n left out, virtual")
for r in (50.0, 500.0, 5000.0, 50000.0):
    uv, ur = vacuum_energy(r), energy(r, scale_real)
    un, ul = energy(r, scale_real, False), energy(r, scale_virtual)
    print(f"  {r:7.0f} {-uv*r**6:.5f} {-ur*r**6:.5f} "
          f"{ur/uv:.4f} {un/uv:.4f} {ul/uv:.4f}")
print(f"C7 vacuum = {c7_vac:.2f}, real cavity = {c7_real:.2f} Eh a0^7")
print(f"long-distance ratio real/vacuum = {c7_real/c7_vac:.4f}")
u50 = energy(50.0, scale_real)
print(f"U(50 a0), real cavity = {u50:.4e} Eh = {u50*hartree_eV:.4e} eV")
x_size = w0*R/c
print(f"xi R/c at xi = {w0} Eh/hbar: {x_size:.5f}")
print(f"relative size correction of F there = "
      f"{size_coefficient(eps(w0))*x_size**2:.3e}")
print(f"boundary solution, eps=3: emission {emit3:.5f}, reception "
      f"{receive3:.5f}, f R^3 {reaction3:.5f}")
print(f"random host: diagonalization/formula = {host_ratio:.5f}")
print(f"mode sum/real-cavity integral (weak guests) = {ratio_weak:.6f}")
print(f"mode sum/virtual-cavity integral (weak guests) = {ratio_wrong:.4f}")
print(f"mode sum/integral with reaction field = {ratio_onsager:.8f}")
print(f"lattice eps = {e_lat:.4f}: field ratio at 12 spacings = {lat:.4f}")
print(f"  virtual prediction {lat_virtual:.4f}, real {lat_real:.4f}")
print("verified")
```

Output:

```
guest: alpha(0) = 10.0 a0^3, frequency = 0.4 Eh/hbar
host: eps(0) = 3.0, transverse resonance = 0.5 Eh/hbar
cavity radius R = 5.0 a0; alpha(0)/R^3 = 0.0800
speed of light c = 137.0360 a.u.
Scale of integrand: eps, none, real cavity, virtual cavity (no unit)
    1.5 0.4444 0.7119 0.8234
    2.0 0.2500 0.5184 0.7901
    3.0 0.1111 0.3036 0.8573
    4.0 0.0625 0.1975 1.0000
   10.0 0.0100 0.0416 2.5600
virtual scale: minimum at eps = 2.000, back to 1 at eps = 4.000
virtual minus real, coefficient of (eps-1)^2 = 8/9
Host and integrand: xi (Eh/hbar), eps(i xi), F real, F virtual, scale
  0.0 3.0000 1.2857 1.6667 0.3036
  0.4 2.2195 1.2242 1.4065 0.4559
  1.0 1.4000 1.1053 1.1333 0.7614
C6 in Eh a0^6 and ratio to vacuum:
  vacuum             30.0000  1.0000
  no correction       5.0848  0.1695
  real cavity        11.6240  0.3875
  real + reaction    12.3199  0.4107
  virtual cavity     24.9365  0.8312
C6 guest-hole (both) = -186.085 Eh a0^6
C6 hole-hole = 730.640 Eh a0^6
C6 total of filled cavities = 556.876 Eh a0^6
r (a0), -U r^6 vacuum, real (Eh a0^6), U/Uvac: real, n left out, virtual
       50 29.82398 11.44631 0.3838 0.3858 0.8278
      500 23.70671 6.83134 0.2882 0.3519 0.7080
     5000 4.89249 0.87646 0.1791 0.3059 0.5041
    50000 0.50150 0.08793 0.1753 0.3036 0.4951
C7 vacuum = 25081.45, real cavity = 4396.71 Eh a0^7
long-distance ratio real/vacuum = 0.1753
U(50 a0), real cavity = -7.3256e-10 Eh = -1.9934e-08 eV
xi R/c at xi = 0.4 Eh/hbar: 0.01459
relative size correction of F there = 1.108e-04
boundary solution, eps=3: emission 1.28573, reception 1.28573, f R^3 0.57142
random host: diagonalization/formula = 1.00061
mode sum/real-cavity integral (weak guests) = 1.000067
mode sum/virtual-cavity integral (weak guests) = 0.4962
mode sum/integral with reaction field = 1.00000000
lattice eps = 2.2857: field ratio at 12 spacings = 0.9195
  virtual prediction 0.8929, real 0.6627
verified
```
